**Radial Fourier factor of the Weinert pseudo-charge and its cutoff error**

For a pseudo-charge proportional to $r^l(1-r^2/R^2)^N Y_{lm}$ inside a sphere of radius $R$, the Fourier transform per unit multipole is $4\pi(-i)^l Y_{lm}(\hat{\mathbf G})F(G)$, with $F(G)=(2l+2N+3)!!\,j_{l+N+1}(GR)/[(2l+1)!!\,R^l(GR)^{N+1}]$. Here $\mathbf G$ is the wave vector, $j_n$ a spherical Bessel function and $N$ the integer that sets the smoothness at the sphere surface. The program asserts the moment formula by exact polynomial integration, the Bessel series at one argument, and Sonine's integral and $F$ by radial quadrature. It also asserts the full transform, with phase and angular factor, by three-dimensional quadrature in four cases. Further assertions cover the small-$G$ limit, the large-$G$ envelope to 1 percent, and the agreement of the outside potential with the multipole law for several $l$ and $N$. For a model quadrupole with $R=1$ Å and a cutoff of 20 Å$^{-1}$, the output shows the smallest potential-energy error, 0.0053 eV, at $N=8$, against 0.21 eV at $N=0$ and 0.23 eV at $N=16$. The best $N$ is 3, 8 and 16 at cutoffs of 10, 20 and 40 Å$^{-1}$, and the program asserts that it increases over these three values. Between them the growth is not steady, and a small change of cutoff can move the best $N$ up or down.

## Check in Python

```python
"""Fourier transform of the pseudo-charge r^l (1-r^2/R^2)^N Y_lm, r < R.

Result under test, for unit multipole (integral of r^l conj(Y_lm) rho = 1):
  transform = 4 pi (-i)^l Y_lm(G direction) F(G),
  F(G) = (2l+2N+3)!! j_{l+N+1}(GR) / ((2l+1)!! R^l (GR)^(N+1)).
l, m: angular indices; N: smoothness exponent; R: sphere radius;
G: wave number; j_n: spherical Bessel function.
The outside potential and its error at a finite cutoff are examined too.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import factorial2, lpmv, spherical_jn


def double_factorial(n):
    return int(factorial2(n, exact=True))


def form_factor(l, N, R, G):
    x = np.asarray(G, dtype=float) * R
    ratio = double_factorial(2*l + 2*N + 3) / double_factorial(2*l + 1)
    return ratio * spherical_jn(l + N + 1, x) / (R**l * x**(N + 1))


def gauss(a, b, n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (nodes + 1) / 2, weights * (b - a) / 2


def radial_integrals(l, N, R, G, n=400):
    """Bessel integral and multipole integral of the bare radial shape."""
    r, w = gauss(0.0, R, n)
    shape = r**l * (1 - (r / R)**2)**N
    G = np.atleast_1d(np.asarray(G, dtype=float))
    bessel = spherical_jn(l, G[:, None] * r) @ (w * r**2 * shape)
    moment = np.sum(w * r**(l + 2) * shape)
    return bessel, moment


def harmonic(l, m, cos_theta, phi):
    """Complex spherical harmonic for m >= 0."""
    norm = math.sqrt((2*l + 1) / (4*math.pi)
                     * math.factorial(l - m) / math.factorial(l + m))
    return norm * lpmv(m, l, cos_theta) * np.exp(1j * m * phi)


# Exact polynomial integration against the closed moment formula.
t = sp.symbols("t", positive=True)
for p in range(5):
    for N in range(6):
        exact = sp.integrate(sp.expand(t**(2*p + 2) * (1 - t**2)**N), (t, 0, 1))
        closed = sp.Rational(2**N * math.factorial(N) * double_factorial(2*p + 1),
                             double_factorial(2*p + 2*N + 3))
        assert exact == closed

# Power series used for the spherical Bessel function.
for l in range(6):
    z = 4.3
    series = sum((-1)**k * z**(l + 2*k)
                 / (2**k * math.factorial(k) * double_factorial(2*l + 2*k + 1))
                 for k in range(40))
    assert abs(series - spherical_jn(l, z)) < 1e-12

# Sonine integral and normalized form factor against quadrature.
R_test = 1.3
G_test = np.array([0.4, 1.7, 5.0, 11.0, 23.0])
largest_deviation = 0.0
for l in range(5):
    for N in range(7):
        bessel, moment = radial_integrals(l, N, R_test, G_test)
        x = G_test * R_test
        sonine = (R_test**(l + 3) * 2**N * math.factorial(N)
                  * spherical_jn(l + N + 1, x) / x**(N + 1))
        assert np.allclose(bessel, sonine, rtol=1e-9, atol=1e-12)
        deviation = np.max(np.abs(bessel / moment
                                  - form_factor(l, N, R_test, G_test)))
        largest_deviation = max(largest_deviation, deviation)
assert largest_deviation < 1e-10

# Full three-dimensional transform, including phase and angular factor.
r, wr = gauss(0.0, R_test, 40)
c, wc = gauss(-1.0, 1.0, 40)
phi = 2 * np.pi * np.arange(48) / 48
rr, cc, pp = np.meshgrid(r, c, phi, indexing="ij")
volume = (wr * r**2)[:, None, None] * wc[None, :, None] * (2 * np.pi / 48)
sin_theta = np.sqrt(1 - cc**2)
G_vector = np.array([1.9, -2.3, 3.1])
G_length = np.linalg.norm(G_vector)
wave = np.exp(-1j * rr * (G_vector[0] * sin_theta * np.cos(pp)
                         + G_vector[1] * sin_theta * np.sin(pp)
                         + G_vector[2] * cc))
for l, m, N in [(0, 0, 2), (1, 1, 0), (2, 1, 3), (3, 2, 4)]:
    Y = harmonic(l, m, cc, pp)
    density = rr**l * (1 - (rr / R_test)**2)**N * Y
    multipole = np.sum(volume * rr**l * np.conj(Y) * density)
    numeric = np.sum(volume * wave * density) / multipole
    Y_G = harmonic(l, m, G_vector[2] / G_length,
                   math.atan2(G_vector[1], G_vector[0]))
    formula = 4*np.pi * (-1j)**l * Y_G * form_factor(l, N, R_test, G_length)
    assert abs(numeric - formula) < 1e-9

# Small-G limit from quadrature: independent of N and R.
for l in range(4):
    for N in (0, 3):
        for R in (0.8, 1.5):
            bessel, moment = radial_integrals(l, N, R, 1e-3)
            limit = bessel[0] / moment / 1e-3**l
            assert abs(limit * double_factorial(2*l + 1) - 1) < 1e-6

# Large-G envelope from quadrature; 1 percent covers higher orders in 1/(GR).
for N in range(3):
    expected = double_factorial(2 + 2*N + 3) / double_factorial(3)
    for start in (100.0, 200.0):
        x = np.linspace(start, start + 1.1*np.pi, 250)
        bessel, moment = radial_integrals(1, N, 1.0, x)
        envelope = np.max(np.abs(bessel / moment) * x**(N + 2))
        assert abs(envelope / expected - 1) < 0.01

# Without a practical cutoff the outside potential is that of the multipole.
G, wG = gauss(0.0, 200.0, 600)
for l in range(4):
    for N in (3, 4, 6):
        for distance in (1.0, 1.4):
            from_waves = 8 * np.sum(wG * spherical_jn(l, G * distance)
                                    * form_factor(l, N, 1.0, G))
            multipole_law = 4*np.pi / ((2*l + 1) * distance**(l + 1))
            assert abs(from_waves - multipole_law) < 1e-6

# Worked model example: lengths in angstrom, energies in eV.
R, l, q = 1.0, 2, 1.0
G_sample, N_sample = 5.0, 4
coulomb = const.e / (4*np.pi*const.epsilon_0) / const.angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
Y_axis = harmonic(2, 0, 1.0, 0.0).real
distances = np.linspace(R, 2*R, 101)
exact_energy = coulomb * q * Y_axis * 4*np.pi / ((2*l + 1) * distances**(l + 1))


def cutoff_errors(G_max, exponents):
    G, w = gauss(0.0, G_max, 300)
    kernel = spherical_jn(l, distances[:, None] * G)
    errors = []
    for N in exponents:
        energy = coulomb*q*Y_axis * 8 * (kernel @ (w * form_factor(l, N, R, G)))
        errors.append(np.max(np.abs(energy - exact_energy)))
    return np.array(errors)


exponents = np.arange(25)
cutoffs = (10.0, 20.0, 40.0)
errors = {cutoff: cutoff_errors(cutoff, exponents) for cutoff in cutoffs}
best = [int(np.argmin(errors[cutoff])) for cutoff in cutoffs]
assert best[0] < best[1] < best[2] < exponents[-1]
assert errors[20.0][best[1]] < 0.2 * errors[20.0][0]
assert errors[20.0][best[1]] < 0.2 * errors[20.0][16]

bessel, moment = radial_integrals(l, N_sample, R, G_sample)
F_sample = float(form_factor(l, N_sample, R, G_sample))
print(f"sphere radius R = {R:.1f} angstrom; l = {l}, m = 0")
print(f"multipole q = {q:.1f} e angstrom^2")
print(f"sample: G = {G_sample:.1f} 1/angstrom, N = {N_sample}")
print(f"GR = {G_sample*R:.1f} (dimensionless)")
print(f"(2l+2N+3)!! = {double_factorial(2*l+2*N_sample+3)}")
print(f"(2l+1)!! = {double_factorial(2*l+1)}")
print(f"j_{l+N_sample+1}(GR) = "
      f"{spherical_jn(l+N_sample+1, G_sample*R):.8f} (dimensionless)")
print(f"radial multipole integral = {moment:.8f} angstrom^7")
print(f"radial Bessel integral = {bessel[0]:.8f} angstrom^5")
print(f"F from quadrature = {bessel[0]/moment:.8f} angstrom^-2")
print(f"F from formula = {F_sample:.8f} angstrom^-2")
print(f"F from formula = {F_sample*bohr**2:.8f} bohr^-2")
print(f"small-G estimate G^2/15 = "
      f"{G_sample**l/double_factorial(2*l+1):.6f} angstrom^-2")
print(f"largest formula-quadrature difference, all tested l,N,G = "
      f"{largest_deviation:.1e} (lengths in angstrom)")
print(f"Coulomb constant = {coulomb:.6f} eV angstrom / e^2")
print(f"Y_20 on z axis = {Y_axis:.6f} (dimensionless)")
print(f"exact energy of +e at r = R: {exact_energy[0]:.6f} eV")
print(f"exact energy of +e at r = R: {exact_energy[0]/hartree:.6f} hartree")
print(f"exact energy of +e at r = 2R: {exact_energy[-1]:.6f} eV")
print("largest energy error for R <= r <= 2R, cutoff 20 1/angstrom:")
for N in range(0, 17):
    print(f"  N = {N:2d}: {errors[20.0][N]:.3e} eV")
for cutoff, N in zip(cutoffs, best):
    print(f"cutoff {cutoff:.0f} 1/angstrom: best N = {N}, "
          f"error = {errors[cutoff][N]:.3e} eV")
print("no test failed")
```

It prints:

```
sphere radius R = 1.0 angstrom; l = 2, m = 0
multipole q = 1.0 e angstrom^2
sample: G = 5.0 1/angstrom, N = 4
GR = 5.0 (dimensionless)
(2l+2N+3)!! = 2027025
(2l+1)!! = 15
j_7(GR) = 0.01790278 (dimensionless)
radial multipole integral = 0.00284160 angstrom^7
radial Bessel integral = 0.00219989 angstrom^5
F from quadrature = 0.77417342 angstrom^-2
F from formula = 0.77417342 angstrom^-2
F from formula = 0.21679064 bohr^-2
small-G estimate G^2/15 = 1.666667 angstrom^-2
largest formula-quadrature difference, all tested l,N,G = 9.5e-15 (lengths in angstrom)
Coulomb constant = 14.399645 eV angstrom / e^2
Y_20 on z axis = 0.630783 (dimensionless)
exact energy of +e at r = R: 22.828203 eV
exact energy of +e at r = R: 0.838921 hartree
exact energy of +e at r = 2R: 2.853525 eV
largest energy error for R <= r <= 2R, cutoff 20 1/angstrom:
  N =  0: 2.109e-01 eV
  N =  1: 9.489e-02 eV
  N =  2: 3.048e-02 eV
  N =  3: 1.771e-02 eV
  N =  4: 1.325e-02 eV
  N =  5: 7.049e-03 eV
  N =  6: 7.899e-03 eV
  N =  7: 7.344e-03 eV
  N =  8: 5.316e-03 eV
  N =  9: 8.601e-03 eV
  N = 10: 1.334e-02 eV
  N = 11: 1.319e-02 eV
  N = 12: 1.189e-02 eV
  N = 13: 3.653e-02 eV
  N = 14: 8.232e-02 eV
  N = 15: 1.442e-01 eV
  N = 16: 2.287e-01 eV
cutoff 10 1/angstrom: best N = 3, error = 3.830e-01 eV
cutoff 20 1/angstrom: best N = 8, error = 5.316e-03 eV
cutoff 40 1/angstrom: best N = 16, error = 4.804e-07 eV
no test failed
```
